# The correlated Debye model of EXAFS disorder, evaluated for copper: a program that tests the result

```python
"""Correlated Debye model of the EXAFS disorder parameter.

Result under test (hbar = 1, temperature T as an energy):
  sigma2 = (1/M) Int_0^omega_D rho_R(w) coth(w/2T)/w dw,
  rho_R(w) = 3 w^2/omega_D^3 * [1 - sin(qR)/(qR)],  q = w/c.
sigma2: mean square relative displacement of two atoms along their bond R;
M: atomic mass; omega_D, k_D: Debye frequency and wave number;
c = omega_D/k_D: common sound speed; x = k_D R.
All internal quantities are in Hartree atomic units.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import sici, spherical_jn
from pyscf.data.elements import MASSES

KELVIN = constants.physical_constants["kelvin-hartree relationship"][0]
ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
DALTON = constants.physical_constants["atomic mass constant"][0] / constants.m_e

# Copper inputs: rounded lattice constant and Debye temperature, tabulated mass.
LATTICE = 6.8
THETA = 320.0
MASS_U = MASSES[29]
MASS = MASS_U * DALTON
OMEGA_D = THETA * KELVIN
K_D = (6 * np.pi**2 * 4 / LATTICE**3) ** (1 / 3)
SPEED = OMEGA_D / K_D
ROOM = 300 * KELVIN


def check(value, reference, tolerance):
    assert abs(value - reference) <= tolerance * abs(reference), (value, reference)


def spread(omega, temp):
    """coth(omega/2T)/(M omega), the weight of one mode in sigma2."""
    thermal = 1.0 if temp == 0 else 1 / np.tanh(omega / (2 * temp))
    return thermal / (MASS * omega)


def debye_terms(x, temp, omega_d=OMEGA_D):
    """Prefactor and the four bracket terms of the working form."""
    zero_corr = -(1 - np.cos(x)) / x**2
    heat, heat_corr = 0.0, 0.0
    if temp > 0:
        tau = temp / omega_d
        heat = 2 * tau**2 * quad(lambda t: t / np.expm1(t), 0, 1 / tau)[0]
        wave = quad(lambda t: np.sin(x * tau * t) / np.expm1(t), 0, 1 / tau)[0]
        heat_corr = -2 * tau / x * wave
    return 3 / (MASS * omega_d), np.array([0.5, heat, zero_corr, heat_corr])


def debye_msrd(x, temp, omega_d=OMEGA_D):
    factor, terms = debye_terms(x, temp, omega_d)
    return factor * terms.sum()


def directions(n=40):
    """Unit vectors and weights for an average over the sphere."""
    mu, w_mu = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(n) + 0.5) * 2 * np.pi / n
    m, p = np.meshgrid(mu, phi, indexing="ij")
    rho = np.sqrt(1 - m**2)
    vectors = np.stack([rho * np.cos(p), rho * np.sin(p), m], axis=-1)
    return vectors.reshape(-1, 3), np.repeat(w_mu / (2 * n), n)


def sphere_msrd(distance, temp, c_long, c_trans):
    """Mode sum over the Debye sphere with explicit polarization vectors."""
    bond = np.array([1.0, 2.0, 2.0]) / 3
    khat, w_dir = directions()
    e1 = np.cross(khat, [0.0, 0.0, 1.0])
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(khat, e1)
    nodes, weights = np.polynomial.legendre.leggauss(30)
    total = 0.0
    for s, w in zip((nodes + 1) / 2, weights / 2):
        q = K_D * s
        pair = 1 - np.cos(q * distance * (khat @ bond))
        for e, c in ((khat, c_long), (e1, c_trans), (e2, c_trans)):
            angular = np.sum(w_dir * (e @ bond) ** 2 * pair)
            total += 3 * w * s**2 * spread(c * q, temp) * angular
    return total


def branch_msrd(x, temp, c_long, c_trans):
    """Radial integral with separate longitudinal and transverse weights."""
    def integrand(s):
        y = x * s
        j0, j1 = spherical_jn(0, y), spherical_jn(1, y)
        w_long = 1 / 3 - j0 + 2 * j1 / y
        w_trans = 2 / 3 - 2 * j1 / y
        q = K_D * s
        return 3 * s**2 * (w_long * spread(c_long * q, temp)
                           + w_trans * spread(c_trans * q, temp))
    return quad(integrand, 0, 1)[0]


# Thermal oscillator on a grid: variance and phase average.
m_osc, w_osc, t_osc, k_osc = 3.0, 0.5, 0.7, 0.6
step = 0.2
index = np.arange(-50, 51)
grid = step * index
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (1.0 - 2.0 * (diff % 2)) / (2 * m_osc * step**2)
energy, state = np.linalg.eigh(
    kinetic + np.diag(0.5 * m_osc * w_osc**2 * grid**2))
boltzmann = np.exp(-(energy - energy[0]) / t_osc)
density = state**2 @ (boltzmann / boltzmann.sum())
variance = density @ grid**2
check(variance, 1 / np.tanh(w_osc / (2 * t_osc)) / (2 * m_osc * w_osc), 1e-7)
check(density @ np.cos(2 * k_osc * grid), np.exp(-2 * k_osc**2 * variance), 1e-6)

# Shells of the fcc lattice: representative vector in units of a/2, and number.
shells = [((1, 1, 0), 12), ((2, 0, 0), 6), ((2, 1, 1), 24), ((2, 2, 0), 12)]
span = range(-2, 3)
sites = [(i, j, k) for i in span for j in span for k in span
         if (i + j + k) % 2 == 0 and (i, j, k) != (0, 0, 0)]
for vec, number in shells:
    assert sum(np.dot(s, s) == np.dot(vec, vec) for s in sites) == number
bonds = [np.array(vec) * LATTICE / 2 for vec, _ in shells]
radii = [np.linalg.norm(b) for b in bonds]
xs = [K_D * r for r in radii]

# Debye kernel and working form against the explicit polarization sum.
for r, x in zip(radii, xs):
    for kelvin in (0, 80, 300):
        temp = kelvin * KELVIN
        check(debye_msrd(x, temp), sphere_msrd(r, temp, SPEED, SPEED), 1e-6)

# Unequal speeds with the same mean inverse cubed speed, c_L = 2 c_T.
c_trans = SPEED * ((2 + 1 / 8) / 3) ** (1 / 3)
split = [branch_msrd(x, ROOM, 2 * c_trans, c_trans) for x in xs]
for r, value in zip(radii, split):
    check(value, sphere_msrd(r, ROOM, 2 * c_trans, c_trans), 1e-6)

# Norm of the Debye projected density, and the limits in temperature.
norms = [1 - 3 * spherical_jn(1, x) / x for x in xs]
for x, norm in zip(xs, norms):
    check(quad(lambda s: 3 * s**2 * (1 - np.sinc(x * s / np.pi)), 0, 1)[0],
          norm, 1e-9)


def high_terms(x, temp):
    first = 6 * temp / (MASS * OMEGA_D**2) * (1 - sici(x)[0] / x)
    second = (1 - 3 * spherical_jn(1, x) / x) / (6 * MASS * temp)
    return first, second


for x in xs:
    direct = quad(lambda s: 3 * s**2 * (1 - np.sinc(x * s / np.pi))
                  * spread(OMEGA_D * s, 2 * OMEGA_D), 0, 1)[0]
    check(sum(high_terms(x, 2 * OMEGA_D)), direct, 1e-4)
tau = 1 / 200
rise = 2 * tau**2 * quad(
    lambda t: t * (1 - np.sinc(xs[0] * tau * t / np.pi)) / np.expm1(t),
    0, 60, epsabs=0)[0]
check(rise, np.pi**4 * xs[0]**2 * tau**4 / 45, 1e-3)
check(debye_terms(xs[0], tau * OMEGA_D)[1][1], np.pi**2 * tau**2 / 3, 1e-6)

# Length statistics for an isotropic Gaussian relative displacement.
sigma2_room = debye_msrd(xs[0], ROOM)
t_gh, w_gh = np.polynomial.hermite.hermgauss(20)
d = np.sqrt(2 * sigma2_room) * t_gh
w_gh = w_gh / np.sqrt(np.pi)
dx, dy, dz = np.meshgrid(d, d, d, indexing="ij")
w3 = w_gh[:, None, None] * w_gh[None, :, None] * w_gh[None, None, :]
length = np.sqrt(dx**2 + dy**2 + (radii[0] + dz) ** 2)
shift = np.sum(w3 * length) - radii[0]
length_var = np.sum(w3 * (length - radii[0] - shift) ** 2)
check(shift, sigma2_room / radii[0], 1e-6)
check(length_var, sigma2_room - sigma2_room**2 / radii[0]**2, 1e-6)

# Nearest-neighbour central-force lattice with the same elastic Debye speed.
near = np.array([s for s in sites if np.dot(s, s) == 2])
near_unit = near / np.sqrt(2)


def dynamical(k, stiffness):
    """Bloch dynamical matrices; stiffness is spring constant over mass."""
    weight = 2 * np.sin(k @ (near.T * LATTICE / 2) / 2) ** 2
    return stiffness * np.einsum("ni,ia,ib->nab", weight, near_unit, near_unit)


khat, w_dir = directions()
small = 1e-3 / LATTICE
c_squared = np.linalg.eigvalsh(dynamical(small * khat, 1.0)) / small**2
mean_inverse = w_dir @ np.sum(c_squared**-1.5, axis=1) / 3
STIFF = (SPEED * mean_inverse ** (1 / 3)) ** 2
SPRING = MASS * STIFF


def mesh(n, offset):
    """Cubic mesh covering exactly two Brillouin zones."""
    g = (np.arange(n) + offset) * 4 * np.pi / (LATTICE * n)
    return np.stack(np.meshgrid(g, g, g, indexing="ij"), axis=-1).reshape(-1, 3)


def lattice_msrd(k, temp):
    """Bloch mode sums for all shells; uniform translations drop out."""
    omega2, e = np.linalg.eigh(dynamical(k, STIFF))
    moving = omega2 > 1e-9 * STIFF
    omega = np.sqrt(np.where(moving, omega2, 1.0))
    weight = np.where(moving, spread(omega, temp), 0.0)
    result = []
    for b, r in zip(bonds, radii):
        projection = np.einsum("nas,a->ns", e, b / r) ** 2
        pair = 1 - np.cos(k @ b)
        result.append(np.sum(weight * projection * pair[:, None]) / len(k))
    return np.array(result)


fine = mesh(32, 0.5)
lattice = lattice_msrd(fine, ROOM)
coarse = lattice_msrd(mesh(24, 0.5), ROOM)
assert np.all(abs(coarse / lattice - 1) < 2e-3)
hot = 1000 * np.sqrt(8 * STIFF)
check(lattice_msrd(fine, hot)[0], hot / (2 * SPRING), 1e-5)
for b in bonds:
    check(np.mean(1 - np.cos(fine @ b)), 1.0, 1e-10)

# Real-space normal modes of a periodic crystal against the Bloch sum.
cell = [(i, j, k) for i in range(6) for j in range(6) for k in range(6)
        if (i + j + k) % 2 == 0]
where = {site: n for n, site in enumerate(cell)}
matrix = np.zeros((len(cell), 3, len(cell), 3))
for site, n in where.items():
    for vec, unit in zip(near, near_unit):
        other = where[tuple(int(v) for v in (np.array(site) + vec) % 6)]
        block = STIFF * np.outer(unit, unit)
        matrix[n, :, n, :] += block
        matrix[n, :, other, :] -= block
size = 3 * len(cell)
omega2, modes = np.linalg.eigh(matrix.reshape(size, size))
assert np.sum(omega2 < 1e-9 * STIFF) == 3
omega = np.sqrt(omega2[3:])
modes = modes[:, 3:].reshape(len(cell), 3, -1)
bloch = lattice_msrd(mesh(6, 0.0), ROOM)
for n, (vec, _) in enumerate(shells):
    relative = modes[where[vec]] - modes[where[(0, 0, 0)]]
    along = (bonds[n] / radii[n]) @ relative
    check(np.sum(along**2 * spread(omega, ROOM)) / 2, bloch[n], 1e-8)

# The two models must agree in size; the actual gaps are printed below.
debye_room = np.array([debye_msrd(x, ROOM) for x in xs])
assert np.all(abs(debye_room / lattice - 1) < 0.4)

factor, terms = debye_terms(xs[0], ROOM)
uncorrelated = factor * (terms[0] + terms[1])
assert np.all(debye_room < uncorrelated)

print(f"lattice constant a = {LATTICE:.1f} bohr (rounded input)")
print(f"Debye temperature = {THETA:.0f} K (rounded input)")
print(f"atomic mass = {MASS_U:.3f} u")
print(f"atomic mass M = {MASS:.1f} electron masses")
print(f"omega_D = {OMEGA_D * 1e3:.4f} e-3 hartree")
print(f"k_D = {K_D:.4f} bohr^-1")
print(f"common speed c = {SPEED * 1e3:.4f} e-3 atomic units")
print(f"T at 300 K = {ROOM * 1e3:.4f} e-3 hartree; tau = {ROOM / OMEGA_D:.4f}")
for n, (_, number) in enumerate(shells):
    print(f"shell {n + 1}: N = {number}, R = {radii[n]:.4f} bohr, "
          f"x = {xs[n]:.4f}, norm = {norms[n]:.4f}")
print("shell 1 at 300 K, working form:")
print(f"  prefactor 3/(M omega_D) = {factor * 1e3:.4f} e-3 bohr^2")
for label, term in zip(("zero-point", "thermal", "zero-point correlation",
                        "thermal correlation"), terms):
    print(f"  {label} term = {term:.5f}")
print(f"  bracket = {terms.sum():.5f}")
print(f"uncorrelated 2<u^2> at 300 K = {uncorrelated * 1e3:.3f} e-3 bohr^2")
print("Debye sigma2 in e-3 bohr^2 at 0, 80, 300, 600 K:")
table = np.array([[debye_msrd(x, t * KELVIN) for t in (0, 80, 300, 600)]
                  for x in xs]) * 1e3
for n, row in enumerate(table):
    print(f"  shell {n + 1}: " + ", ".join(f"{v:.3f}" for v in row))
print("Debye sigma2 in e-3 angstrom^2 at 0, 80, 300, 600 K:")
for n, row in enumerate(table * ANGSTROM**2):
    print(f"  shell {n + 1}: " + ", ".join(f"{v:.3f}" for v in row))
print("sigma2/(2<u^2>) at 300 K, shells 1-4: "
      + ", ".join(f"{v:.4f}" for v in debye_room / uncorrelated))
first, second = high_terms(xs[0], ROOM)
print(f"shell 1, 300 K, classical term = {first * 1e3:.3f} e-3 bohr^2")
print(f"shell 1, 300 K, quantum correction = {second * 1e3:.3f} e-3 bohr^2")
print(f"shell 1, 300 K, two-term sum = {(first + second) * 1e3:.3f} e-3 bohr^2")
for kelvin in (0, 300):
    damping = np.exp(-2 * 5.0**2 * debye_msrd(xs[0], kelvin * KELVIN))
    print(f"shell 1 damping at k = 5 bohr^-1, {kelvin} K = {damping:.4f}")
for theta in (310, 330):
    value = debye_msrd(xs[0], ROOM, theta * KELVIN) * 1e3
    print(f"shell 1, 300 K, theta_D = {theta} K: {value:.3f} e-3 bohr^2")
print(f"shell 1, 300 K, mean length shift = {shift * 1e3:.3f} e-3 bohr")
print(f"shell 1, 300 K, length variance/sigma2 = {length_var / sigma2_room:.5f}")
print("c_L = 2 c_T, 300 K, shells 1-4 in e-3 bohr^2: "
      + ", ".join(f"{v * 1e3:.3f}" for v in split))
print(f"spring constant K = {SPRING:.5f} hartree/bohr^2")
print("spring lattice, 300 K, shells 1-4 in e-3 bohr^2: "
      + ", ".join(f"{v * 1e3:.3f}" for v in lattice))
print("Debye/spring lattice, 300 K, shells 1-4: "
      + ", ".join(f"{v:.4f}" for v in debye_room / lattice))
print("every check passed")
```

Output:

```
lattice constant a = 6.8 bohr (rounded input)
Debye temperature = 320 K (rounded input)
atomic mass = 63.546 u
atomic mass M = 115837.3 electron masses
omega_D = 1.0134 e-3 hartree
k_D = 0.9099 bohr^-1
common speed c = 1.1137 e-3 atomic units
T at 300 K = 0.9500 e-3 hartree; tau = 0.9375
shell 1: N = 12, R = 4.8083 bohr, x = 4.3751, norm = 0.9819
shell 2: N = 6, R = 6.8000 bohr, x = 6.1873, norm = 1.0792
shell 3: N = 24, R = 8.3283 bohr, x = 7.5779, norm = 1.0076
shell 4: N = 12, R = 9.6167 bohr, x = 8.7502, norm = 0.9666
shell 1 at 300 K, working form:
  prefactor 3/(M omega_D) = 25.5565 e-3 bohr^2
  zero-point term = 0.50000
  thermal term = 1.43360
  zero-point correlation term = -0.06953
  thermal correlation term = -0.65210
  bracket = 1.21197
uncorrelated 2<u^2> at 300 K = 49.416 e-3 bohr^2
Debye sigma2 in e-3 bohr^2 at 0, 80, 300, 600 K:
  shell 1: 11.001, 12.667, 30.974, 59.751
  shell 2: 12.775, 15.174, 38.545, 74.674
  shell 3: 12.454, 15.221, 39.813, 77.368
  shell 4: 12.184, 15.178, 40.329, 78.491
Debye sigma2 in e-3 angstrom^2 at 0, 80, 300, 600 K:
  shell 1: 3.081, 3.547, 8.673, 16.732
  shell 2: 3.577, 4.249, 10.794, 20.911
  shell 3: 3.488, 4.262, 11.149, 21.665
  shell 4: 3.412, 4.250, 11.293, 21.980
sigma2/(2<u^2>) at 300 K, shells 1-4: 0.6268, 0.7800, 0.8057, 0.8161
shell 1, 300 K, classical term = 29.505 e-3 bohr^2
shell 1, 300 K, quantum correction = 1.487 e-3 bohr^2
shell 1, 300 K, two-term sum = 30.992 e-3 bohr^2
shell 1 damping at k = 5 bohr^-1, 0 K = 0.5769
shell 1 damping at k = 5 bohr^-1, 300 K = 0.2125
shell 1, 300 K, theta_D = 310 K: 32.909 e-3 bohr^2
shell 1, 300 K, theta_D = 330 K: 29.211 e-3 bohr^2
shell 1, 300 K, mean length shift = 6.442 e-3 bohr
shell 1, 300 K, length variance/sigma2 = 0.99866
c_L = 2 c_T, 300 K, shells 1-4 in e-3 bohr^2: 23.779, 31.807, 34.514, 35.798
spring constant K = 0.01353 hartree/bohr^2
spring lattice, 300 K, shells 1-4 in e-3 bohr^2: 36.611, 50.169, 47.722, 48.029
Debye/spring lattice, 300 K, shells 1-4: 0.8460, 0.7683, 0.8343, 0.8397
every check passed
```
